\section{Three-mask decomposition is NP-complete}

A layout is a finite set of disjoint rectilinear polygons with integer coordinates. The rule has three positive integer lengths: the line width $w$, the same-mask spacing $s$, and a smaller spacing $g<s$ that polygons on different masks must keep. Distances are Euclidean and run from edge to edge. Two polygons are in \emph{conflict} if their distance is less than $s$. The \emph{conflict graph} has one vertex per polygon and one edge per conflict.

Stitches are forbidden, so each polygon goes whole to one mask. A decomposition into $k$ masks is then a colouring of the conflict graph with $k$ colours in which the ends of every edge differ.

The claim has two parts. Deciding whether three masks suffice is NP-complete, even if the conflict graph is planar. For two masks the decision takes time linear in the numbers of vertices and edges of the conflict graph, which is given as adjacency lists.

\subsection*{Problem 1: two masks, and checking three}

Show that two-mask assignment takes linear time and that three-mask assignment lies in NP.

\textbf{Solution.} In each connected component, pick a root and run a breadth-first search. Put a vertex on mask 1 if its distance from the root, counted in edges, is even, and on mask 2 if it is odd. Then scan all edges. If no edge has both ends on one mask, the assignment is valid.

Suppose an edge $xy$ has both ends on one mask. The tree paths from the root to $x$ and to $y$ have lengths of equal parity. Together with $xy$ they form a closed walk of odd length. Along any edge a two-mask assignment must switch masks, and an odd number of switches cannot return to the starting mask. So no assignment exists. The search and the scan handle each vertex once and each edge a bounded number of times, which gives time $O(|V|+|E|)$.

For three masks, the certificate is the list of masks. The squared distance of two rectilinear polygons is an integer, found from their pairs of edges, and is compared with $s^2$. Checking all pairs of polygons on equal masks takes polynomial time, so the problem is in NP.

\subsection*{Problem 2: clauses as colour constraints}

3-SAT asks whether a formula with $n$ variables and $m$ clauses of three literals can be satisfied; it is NP-complete. Reduce it to 3-colouring of graphs.

\textbf{Solution.} Take a triangle whose vertices are named $T$, $F$ and $B$, and name the three colours after them. For each variable $x$ add the vertices $x$ and $\bar x$, joined to each other and to $B$. One of them then has colour $T$ and the other $F$, which is a truth value for $x$.

The building block for a clause is an OR triangle with vertices $u_1,u_2,u_3$. Join $u_1$ to an input $a$ and $u_2$ to an input $b$; the output is $u_3$. For inputs coloured $T$ or $F$:
\begin{itemize}
\item If $a$ and $b$ both have colour $F$, then $u_1$ and $u_2$ use up $T$ and $B$, and the output is forced to $F$.
\item If $a$ has colour $T$, the choice $u_1=F$, $u_2=B$, $u_3=T$ is valid for either value of $b$. If $b$ has colour $T$, exchange the roles of $u_1$ and $u_2$.
\end{itemize}

For a clause $a\vee b\vee c$, feed $a$ and $b$ into one OR triangle. Feed its output and $c$ into a second one, and join the second output to $B$ and to $F$, so that it must be $T$.

If all three literals are $F$, the first output is $F$, hence the second is $F$, a contradiction. If $a$ or $b$ is $T$, colour the first output $T$, and the second can be $T$ as well. If $c$ alone is $T$, the first output is $F$ and the second can still be $T$. So the clause part can be coloured exactly when the clause is true, and the graph is 3-colourable exactly when the formula is satisfiable. Its size is
\begin{equation}
N = 3+2n+6m, \qquad M = 3+3n+12m
\end{equation}
for the numbers of vertices and edges. The construction takes polynomial time, so 3-colouring is NP-hard.

\subsection*{Problem 3: the crossover gadget}

Find a planar graph with four terminals $O_0,O_1,O_2,O_3$ in this cyclic order on its outer face such that every 3-colouring gives opposite terminals equal colours, and every choice of a colour for $O_0,O_2$ and a colour for $O_1,O_3$ extends to a 3-colouring.

\textbf{Solution.} Use a centre $e$ and vertices $p_k,q_k,O_k$ with $k=0,1,2,3$, where indexes are taken modulo 4. The edges are
\begin{equation}
e p_k,\quad p_k p_{k+1},\quad p_k O_k,\quad p_k q_k,\quad O_k q_k,\quad q_k O_{k+1}.
\end{equation}
This makes 13 vertices and 24 edges. Draw $e$ inside the cycle $p_0p_1p_2p_3$, and draw the cycle $O_0q_0O_1q_1O_2q_2O_3q_3$ around both. The spokes from $p_k$ to $O_k$ and $q_k$ follow the same cyclic order on both cycles, so nothing crosses, and the terminals lie on the outer face.

Let $e$ have colour 1. The $p_k$ then use colours 2 and 3 and alternate around their cycle. Since $O_k$ is joined to $p_k$, it has either colour 1 or the colour of $\{2,3\}$ that $p_k$ lacks.

Suppose $O_k$ does not have colour 1. Then $p_k$ and $O_k$ have colours 2 and 3 in some order, so $q_k$ has colour 1. Hence $O_{k+1}$ does not have colour 1 either. Going round the cycle leaves two cases:
\begin{itemize}
\item All terminals have colour 1, the colour of $e$.
\item No terminal has colour 1. Each $O_k$ has the colour of $\{2,3\}$ that $p_k$ lacks, so the terminals alternate between 2 and 3.
\end{itemize}
Opposite terminals agree in both cases.

Both cases occur. In the first, give $q_k$ the colour of $\{2,3\}$ that $p_k$ lacks. In the second, give every $q_k$ colour 1. Each choice meets all edge conditions. Renaming the colours yields every equal pair from the first case and every unequal pair from the second.

The $q_k$ are fixed by $p_k$ and $O_k$. With three colours for $e$, two alternations of the $p_k$ and two cases, the gadget has
\begin{equation}
3\cdot 2\cdot 2 = 12
\end{equation}
colourings.

\subsection*{Problem 4: removing all crossings}

Turn any simple graph with $N$ vertices and $M$ edges into a planar graph that is 3-colourable exactly when the first one is.

\textbf{Solution.} Draw vertex $i$ as a horizontal line in row $i$ that spans the columns $1,\dots,M$. Draw edge $j$, with ends $u_j<v_j$, as a vertical line in column $j$ from row $u_j$ to row $v_j$. It crosses the rows strictly between its ends. Two vertical lines never meet, and neither do two horizontal ones, so each crossing involves one row and one column.

Put a gadget at each crossing, with $O_1,O_3$ on the row and $O_0,O_2$ on the column. The gadgets cut the lines into pieces, which are treated as follows:
\begin{itemize}
\item Each piece of a row becomes one vertex, which includes the gadget terminals at its ends.
\item In a column, each piece except the last, counted from row $u_j$, is contracted to a point, so that its ends become one vertex.
\item The last piece, which arrives at row $v_j$, stays as an edge. If there is no crossing in the column, it is the whole edge.
\end{itemize}
Contracting pieces of a plane drawing leaves it plane. The four terminals of a gadget stay distinct, and every gadget edge has an end inside its own gadget. The remaining edges join distinct pairs, since the given graph is simple. So the new graph is simple.

By Problem 3, all vertices of row $i$ share one colour $c_i$, and column $j$ carries $c_{u_j}$ unchanged to its last piece, which demands $c_{u_j}\neq c_{v_j}$. A colouring of the new graph thus colours the old one. Conversely, a colouring $c_i$ of the old graph fixes the terminal colours, and each gadget can be completed whatever its two colours are.

With $K$ crossings, each gadget adds nine inner vertices, one row vertex and one column vertex. The new graph has $N+11K$ vertices and $M+24K$ edges. Each crossing belongs to a row and to an edge with one end on either side of it, so $K$ is at most the number of triples of rows:
\begin{equation}
K \le \sum_{u<v}(v-u-1) = \frac{N(N-1)(N-2)}{6}.
\end{equation}
The construction is polynomial. With Problem 2, 3-colouring of planar graphs is NP-hard.

\subsection*{Problem 5: from a planar graph to polygons}

Build, for any simple planar graph, a layout that has this graph as its conflict graph. Conclude the theorem.

\textbf{Solution.} By the theorem of Tamassia and Tollis and of Rosenstiehl and Tarjan, a simple planar graph has a bar drawing, found in polynomial time. Each vertex $v$ is a horizontal bar at integer height $Y_v$ between integer abscissas $L_v\le R_v$, and the bars are disjoint. Each edge is a vertical segment at an integer abscissa that joins its two bars and meets no other bar. The integers are bounded by a polynomial in the number of vertices.

Scale the drawing by the pitch
\begin{equation}
P = 2(w+s).
\end{equation}
Thicken each bar to width $2w$, extending it by $w$ beyond both ends. For an edge $uv$ with $Y_u<Y_v$, add to the polygon of $u$ a vertical tooth of width $2w$, centred on the segment, that stops at distance $g$ below the bar of $v$. Every polygon is a rectilinear comb with integer coordinates, and no part is narrower than $w$.

The tooth brings the polygons of $u$ and $v$ to distance $g<s$, so every edge of the graph is a conflict. It remains to check all other pairs of parts that belong to different polygons:
\begin{itemize}
\item Two bars differ in row, or lie in one row with ends at least one pitch apart. Their distance is at least $P-2w>s$.
\item Two teeth in different columns are at least $P-2w$ apart.
\item A tooth and a bar that its segment does not meet are separated either by at least one column or by at least one row beyond the ends of the segment. Their distance is at least $P-2w$.
\item Two teeth in one column have segments that share at most an end point, since otherwise one segment would meet a foreign bar. If they share a bar, the upper tooth belongs to that bar, and the lower one ends $g$ below it: this is the conflict already counted. If not, at least one row separates them.
\end{itemize}
So the conflict graph is the given planar graph. A three-mask decomposition of the layout exists exactly when the graph is 3-colourable. With Problems 1 and 4, deciding whether a layout can be assigned to three masks without stitches is NP-complete, even when its conflict graph is planar.

\subsection*{Problem 6: the crossover in a triple-patterned metal layer}

A model metal layer has the assumed rule $w=24$ nm, $s=60$ nm and $g=20$ nm. Draw the gadget of Problem 3 as a cell of 13 metal polygons with one terminal on each side. Give the cell size and the masks.

\textbf{Solution.} Place the origin at the centre of the cell and define
\begin{equation}
h=\frac{s-g+w}{2},\qquad b=h+g+w,\qquad d=b+s+w .
\end{equation}
Here $h=32$ nm, $b=76$ nm and $d=160$ nm. The centre $e$ is the square $|x|\le h$, $|y|\le h$. The polygons with index 0 are unions of these rectangles, in nm:

\begin{tabular}{lll}
part & range of $x$ & range of $y$ \\ \hline
$p_0$ & $-b$ to $h$: $-76$ to $32$ & $h+g$ to $b$: $52$ to $76$ \\
$O_0$, bar & $-(b+s-g)$ to $-b+w$: $-116$ to $-52$ & $b+g$ to $b+g+w$: $96$ to $120$ \\
$O_0$, port & $-b$ to $-b+w$: $-76$ to $-52$ & $b+g$ to $d$: $96$ to $160$ \\
$q_0$, leg & $-b+w+g$ to $-b+2w+g$: $-32$ to $-8$ & $b+g$ to $d$: $96$ to $160$ \\
$q_0$, bar & $-b+w+g$ to $b+g+w$: $-32$ to $120$ & $b+s$ to $d$: $136$ to $160$
\end{tabular}

Each clockwise quarter turn $(x,y)\to(y,-x)$ raises the index by 1. The ports of $O_0,O_1,O_2,O_3$ reach the top, right, bottom and left side of the cell.

\emph{Conflicts.} The pairs $ep_0$, $p_0p_1$, $p_0O_0$, $p_0q_0$, $O_0q_0$ and $q_0O_1$ each face each other across a gap $g$. For instance, the top of $O_1$ lies at $y=b+s-g$ and the bar of $q_0$ starts at $y=b+s$. Quarter turns give all 24 edges.

\emph{All other pairs.} The rule satisfies $s\le 2g+w$, and the definition of $h$ gives $2h+g=s+w$.
\begin{itemize}
\item $O_0$ and $q_0$ lie at $y\ge b+g=h+2g+w$. The polygons $e,p_2,p_3,O_2,O_3,q_1,q_2$ lie at $y\le h$. Their distance from $O_0$ and $q_0$ is at least $2g+w\ge s$.
\item $O_0$ lies at $x\le -b+w=-(h+g)$, while $p_1$ and $O_1$ lie at $x\ge h+g$. The distance is at least $2(h+g)=s+w+g>s$. The same value separates $p_0$ from $p_2$.
\item The leg of $q_0$ ends at $x=w-h$, and $p_1$ starts at $x=h+g$, a difference of $2h+g-w=s$. The bar of $q_0$ lies $s$ above the top of $p_1$. So $q_0$ and $p_1$ are $s$ apart, which is no conflict.
\end{itemize}
Quarter turns cover the remaining pairs. The conflict graph of the cell is therefore the gadget, and the cell is a square of side
\begin{equation}
2d = 3s+g+5w = 320\ \text{nm}.
\end{equation}

\emph{Masks.} Up to renaming the masks and up to exchanging masks 2 and 3 among the $p_k$ and $q_k$ in the first row, the assignments are:

\begin{tabular}{lllll}
terminals & $O_0,O_1,O_2,O_3$ & $e$ & $p_0,p_1,p_2,p_3$ & $q_0,q_1,q_2,q_3$ \\ \hline
both lines on one mask & 1, 1, 1, 1 & 1 & 2, 3, 2, 3 & 3, 2, 3, 2 \\
lines on two masks & 1, 2, 1, 2 & 3 & 2, 1, 2, 1 & 3, 3, 3, 3
\end{tabular}

The mask of the top terminal reappears at the bottom, and that of the left terminal at the right, in every valid decomposition. The two masks can be chosen independently, though all the metal lies in one layer. If the surrounding metal forces the top and bottom terminals onto different masks, the layout has no three-mask decomposition without stitches. Two masks never suffice for the cell, because $e$, $p_0$ and $p_1$ are in mutual conflict.